# Late-Time Extrapolation Bias in Atomic-Layer Etching with Slow Bare Sputtering: test program

```python
# RESULT UNDER TEST: late-time removed depth in the ion step of atomic-layer
# etching follows h = (d - r*tau) + r*t, so its zero-time intercept lies below
# the modified-layer thickness d by r*tau.
# d: depth removed when a modified site clears (nm); tau: mean clearing time (s)
# r: sputter rate of cleared sites (nm/s); h: area-averaged removed depth (nm)
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, dblquad, quad
from scipy.optimize import brentq

d, tau, r = 0.35, 12.0, 0.002
bias = r * tau
b = d - bias


def integrate(rhs, start, times):
    """Integrate a site-population model; the last variable is depth."""
    sol = solve_ivp(rhs, (0.0, times[-1]), start, t_eval=times,
                    method="DOP853", rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[-1]


def late_line(rhs, start):
    """Intercept and slope from two times long after the transient."""
    h1, h2 = integrate(rhs, start, [400.0, 480.0])
    slope = (h2 - h1) / 80.0
    return h1 - 400.0 * slope, slope


def basic(t, y):
    covered = y[0]
    return [-covered / tau, d * covered / tau + r * (1 - covered)]


def depth(t, thickness=d, time_constant=tau, rate=r):
    return ((thickness - rate * time_constant)
            * (1 - np.exp(-t / time_constant)) + rate * t)


# Ion-by-ion lattice simulation, layer thickness 1, time = ions per site.
# A hit clears a covered site with probability 0.5; on a bare site it removes
# a chunk of depth 0.3 with probability 0.5.
rng = np.random.default_rng(7)
n_sites, n_time = 40000, 40
covered_site = bytearray([1]) * n_sites
removed, record = 0.0, []
for sweep in range(n_time):
    targets = rng.integers(0, n_sites, n_sites).tolist()
    success = (rng.random(n_sites) < 0.5).tolist()
    for site, works in zip(targets, success):
        if works:
            if covered_site[site]:
                covered_site[site] = 0
                removed += 1.0
            else:
                removed += 0.3
    record.append(removed / n_sites)
sim_time = np.arange(1, n_time + 1)
late = sim_time >= 16
sim_slope, sim_intercept = np.polyfit(sim_time[late],
                                      np.array(record)[late], 1)
sim_expected = 1.0 - (0.5 * 0.3) * (1 / 0.5)
# statistical error of the intercept is about 0.004
assert abs(sim_intercept - sim_expected) < 0.025

# First-order kinetics: whole curve and late line
times = np.linspace(0.0, 180.0, 19)
h_ode = integrate(basic, [1.0, 0.0], times)
assert np.allclose(h_ode, depth(times), atol=1e-8)
intercept, slope = late_line(basic, [1.0, 0.0])
assert abs(intercept - b) < 1e-6 and abs(slope - r) < 1e-8
assert abs(intercept + slope * tau - d) < 1e-6

# Tangent drawn at a finite time
t_tan = 60.0
before, middle, after = integrate(basic, [1.0, 0.0],
                                  [t_tan - 0.1, t_tan, t_tan + 0.1])
tangent_num = middle - t_tan * (after - before) / 0.2
x = t_tan / tau
tangent = b * (1 - (1 + x) * np.exp(-x))
assert abs(tangent_num - tangent) < 1e-6
assert tangent < b

# Practical fit, then recovery of tau and d from the transient
fit_times = np.arange(60.0, 181.0, 20.0)
fit_h = integrate(basic, [1.0, 0.0], fit_times)
fit_slope, fit_b = np.polyfit(fit_times, fit_h, 1)


def gap_excess(t):
    h_now = integrate(basic, [1.0, 0.0], [t])[0]
    return fit_b + fit_slope * t - h_now - fit_b / np.e


tau_found = brentq(gap_excess, 2.0, 40.0)
d_found = fit_b + fit_slope * tau_found
assert abs(d_found - d) < 0.01 * d
assert abs(d_found - d) < 0.2 * abs(fit_b - d)

# Two successive half-layers with unequal clearing times
t_first, t_second = 4.0, 8.0


def two_step(t, y):
    full, half = y[0], y[1]
    loss1, loss2 = full / t_first, half / t_second
    return [-loss1, loss1 - loss2,
            0.5 * d * (loss1 + loss2) + r * (1 - full - half)]


two_b, _ = late_line(two_step, [1.0, 0.0, 0.0])
assert abs(two_b - (d - r * (t_first + t_second))) < 1e-6
initial_slope = two_step(0.0, [1.0, 0.0, 0.0])[-1]
slope_time = d / initial_slope
assert abs(two_b - (d - r * slope_time)) > 0.005

# A thicker layer with a slow-clearing minority gives the same curve
d_alt = 0.40
fast_part = b / (d_alt - r * tau)
slow_time = d_alt / r


def mixture(t, y):
    fast, slow = y[0], y[1]
    loss = fast / tau + slow / slow_time
    return [-fast / tau, -slow / slow_time,
            d_alt * loss + r * (1 - fast - slow)]


h_alt = integrate(mixture, [fast_part, 1 - fast_part, 0.0], times)
alias_difference = np.max(np.abs(h_alt - h_ode))
assert 0 < fast_part < 1 and alias_difference < 1e-8


# Contrast: bare-rate loss everywhere from the start
def parallel(t, y):
    return [-y[0] / tau, d * y[0] / tau + r]


parallel_b, _ = late_line(parallel, [1.0, 0.0])
assert abs(parallel_b - d) < 1e-6


# Re-modification of cleared sites, each regaining its full layer in one step;
# the intercept and the pressure limit below hold for that case only
def remod_line(k):
    def rhs(t, y):
        c = y[0]
        return [-c / tau + k * (1 - c), d * c / tau + r * (1 - c)]
    return late_line(rhs, [1.0, 0.0])


density = 2.0 / 12.011 * const.N_A                 # carbon atoms per cm3
layer_atoms = density * d * 1e-7                   # carbon atoms per cm2
pressure, reaction_prob, temperature = 1e-7, 0.1, 300.0
mass_o2 = 31.998 * const.atomic_mass
o2_flux = (pressure * const.torr / np.sqrt(
    2 * np.pi * mass_o2 * const.k * temperature)) * 1e-4
k_ox = 2 * reaction_prob * o2_flux / layer_atoms   # one O per layer carbon
for k in (k_ox, 0.5 / tau):
    num_b, num_slope = remod_line(k)
    assert abs(num_b - b / (1 + k * tau) ** 2) < 1e-6
    assert abs(num_slope - (d * k + r) / (1 + k * tau)) < 1e-8
ox_b, ox_slope = remod_line(k_ox)
k_safe = ((1 - 0.1 * bias / b) ** -0.5 - 1) / tau
safe_b, _ = remod_line(k_safe)
assert abs((b - safe_b) - 0.1 * bias) < 1e-6
pressure_safe = pressure * k_safe / k_ox

# Bare rate that relaxes with age after clearing
excess, age_time = 0.2, 10.0


def aged_depth(t):
    clearing = lambda T: np.exp(-T / tau) / tau
    layer = d * quad(clearing, 0, t, epsabs=1e-11)[0]
    bare = dblquad(lambda u, T: clearing(T) * r
                   * (1 + excess * np.exp(-u / age_time)),
                   0, t, 0, lambda T: t - T, epsabs=1e-9, epsrel=1e-9)[0]
    return layer + bare


h1, h2 = aged_depth(240.0), aged_depth(300.0)
aged_b = h1 - 240.0 * (h2 - h1) / 60.0
age_shift = excess * r * age_time
assert abs(aged_b - (b + age_shift)) < 1e-5

# Spread of ion flux: both clearing and sputtering scale with local flux
flux_factors = np.linspace(0.8, 1.2, 9)
spread_lines = []
for g in flux_factors:
    def local(t, y, g=g):
        return [g * v for v in basic(t, y)]
    spread_lines.append(late_line(local, [1.0, 0.0])[0])
spread_b = np.mean(spread_lines)
assert abs(spread_b - b) < 1e-6

# Yields and heating
current, ion_energy = 0.1, 100.0                  # mA/cm2, eV
ion_flux = current * 1e-3 / const.e
h_start = integrate(basic, [1.0, 0.0], [1e-3])[0]
yield_layer = density * (h_start / 1e-3) * 1e-7 / ion_flux
yield_bare = density * slope * 1e-7 / ion_flux
assert abs(yield_bare / yield_layer - bias / d) < 1e-4
power = current * 1e-3 * ion_energy               # W/cm2, singly charged ions
heat_capacity = 0.13                              # J/(cm2 K), rough wafer value
heating = power * fit_times[-1] / heat_capacity

print(f"layer thickness d: {d:.3f} nm")
print(f"clearing time tau: {tau:.1f} s")
print(f"bare sputter rate r: {r:.4f} nm/s")
print(f"bias r*tau: {bias:.4f} nm = {bias*10:.2f} angstrom")
print(f"bias / d: {100*bias/d:.2f} %")
print(f"late-line intercept (integrated): {intercept:.4f} nm")
print(f"late line read at tau: {intercept + slope*tau:.4f} nm")
print(f"simulation intercept: {sim_intercept:.4f} layer thicknesses")
print(f"simulation, predicted: {sim_expected:.4f} layer thicknesses")
print(f"tangent time: {t_tan:.0f} s; its intercept: {tangent:.4f} nm")
print(f"fit window: {fit_times[0]:.0f} to {fit_times[-1]:.0f} s, "
      f"{len(fit_times)} points")
print(f"fit intercept: {fit_b:.4f} nm")
print(f"fit slope: {fit_slope:.6f} nm/s")
print(f"fit-window shift of intercept: {fit_b-b:.4f} nm")
print(f"tau found from 1/e gap: {tau_found:.2f} s")
print(f"d recovered: {d_found:.4f} nm")
print(f"two-step mean times: {t_first:.0f} s and {t_second:.0f} s")
print(f"two-step intercept: {two_b:.4f} nm")
print(f"two-step d/initial slope: {slope_time:.2f} s")
print(f"two-step d from that time: {two_b+r*slope_time:.4f} nm")
print(f"alternative thickness: {d_alt:.3f} nm")
print(f"its slow-site fraction: {1-fast_part:.4f}")
print(f"its slow clearing time: {slow_time:.0f} s")
print(f"largest curve difference: {alias_difference:.1e} nm")
print(f"intercept, bare loss everywhere: {parallel_b:.4f} nm")
print(f"ion energy: {ion_energy:.0f} eV")
print(f"ion current density: {current:.2f} mA/cm2")
print(f"ion flux: {ion_flux:.3e} ions/(cm2 s)")
print(f"carbon density (from 2.0 g/cm3): {density:.3e} atoms/cm3")
print(f"layer carbon: {layer_atoms:.3e} atoms/cm2")
print(f"initial layer yield: {yield_layer:.3f} C atoms/ion")
print(f"bare yield: {yield_bare:.4f} C atoms/ion")
print(f"residual O2 pressure: {pressure:.1e} Torr")
print(f"gas temperature: {temperature:.0f} K")
print(f"O2 reaction probability: {reaction_prob:.2f}")
print(f"O2 flux: {o2_flux:.3e} molecules/(cm2 s)")
print(f"re-oxidation rate k: {k_ox:.3e} 1/s")
print(f"k*tau: {k_ox*tau:.4f}")
print(f"intercept with re-oxidation: {ox_b:.4f} nm")
print(f"re-oxidation shift: {ox_b-b:.4f} nm")
print(f"late slope with re-oxidation: {ox_slope:.5f} nm/s")
print(f"O2 pressure for shift = bias/10: {pressure_safe:.2e} Torr")
print(f"bare-rate initial excess: {100*excess:.0f} %")
print(f"bare-rate relaxation time: {age_time:.0f} s")
print(f"bare-transient shift: {aged_b-b:.4f} nm")
print(f"flux spread: {flux_factors[0]:.1f} to {flux_factors[-1]:.1f} of mean")
print(f"intercept with flux spread: {spread_b:.4f} nm")
print(f"ion power density: {power:.4f} W/cm2")
print(f"wafer heat capacity: {heat_capacity:.2f} J/(cm2 K)")
print(f"ion heating up to window end, no heat loss: {heating:.1f} K")
print("done: every assertion held")
```

Printed output:

```
layer thickness d: 0.350 nm
clearing time tau: 12.0 s
bare sputter rate r: 0.0020 nm/s
bias r*tau: 0.0240 nm = 0.24 angstrom
bias / d: 6.86 %
late-line intercept (integrated): 0.3260 nm
late line read at tau: 0.3500 nm
simulation intercept: 0.6995 layer thicknesses
simulation, predicted: 0.7000 layer thicknesses
tangent time: 60 s; its intercept: 0.3128 nm
fit window: 60 to 180 s, 7 points
fit intercept: 0.3240 nm
fit slope: 0.002013 nm/s
fit-window shift of intercept: -0.0020 nm
tau found from 1/e gap: 11.89 s
d recovered: 0.3479 nm
two-step mean times: 4 s and 8 s
two-step intercept: 0.3260 nm
two-step d/initial slope: 8.00 s
two-step d from that time: 0.3420 nm
alternative thickness: 0.400 nm
its slow-site fraction: 0.1330
its slow clearing time: 200 s
largest curve difference: 2.6e-12 nm
intercept, bare loss everywhere: 0.3500 nm
ion energy: 100 eV
ion current density: 0.10 mA/cm2
ion flux: 6.242e+14 ions/(cm2 s)
carbon density (from 2.0 g/cm3): 1.003e+23 atoms/cm3
layer carbon: 3.510e+15 atoms/cm2
initial layer yield: 0.469 C atoms/ion
bare yield: 0.0321 C atoms/ion
residual O2 pressure: 1.0e-07 Torr
gas temperature: 300 K
O2 reaction probability: 0.10
O2 flux: 3.585e+13 molecules/(cm2 s)
re-oxidation rate k: 2.043e-03 1/s
k*tau: 0.0245
intercept with re-oxidation: 0.3106 nm
re-oxidation shift: -0.0154 nm
late slope with re-oxidation: 0.00265 nm/s
O2 pressure for shift = bias/10: 1.51e-08 Torr
bare-rate initial excess: 20 %
bare-rate relaxation time: 10 s
bare-transient shift: 0.0040 nm
flux spread: 0.8 to 1.2 of mean
intercept with flux spread: 0.3260 nm
ion power density: 0.0100 W/cm2
wafer heat capacity: 0.13 J/(cm2 K)
ion heating up to window end, no heat loss: 13.8 K
done: every assertion held
```
